Dear colleague,

Which spin splittings linear in k does the symmetry of your asymmetric [001] InGaAs well allow, and what do they do to the bottom of the subband? I first treat all crystal classes, then your well.

1. Premises and conventions

There is no magnetic field. The band edge lies at k = 0 and is a Kramers doublet that transforms like an invariant orbital times spin 1/2. The Pauli matrices σ act on this doublet. I expand its 2×2 Hamiltonian H(k) to second order in k and measure energy from its value at k = 0.

A point operation is a real orthogonal matrix g, with det g = +1 for rotations and −1 for improper operations. It takes k to gk. Spin is an axial vector, so the spin matrix U of g obeys

U (n·σ) U⁻¹ = (det g)(gn)·σ for every fixed vector n.

Symmetry requires U H(k) U⁻¹ = H(gk). Time reversal Θ reverses σ and requires Θ H(k) Θ⁻¹ = H(−k).

2. The condition on the linear term

Time reversal removes the terms in σ alone, in k alone, and in σ times two components of k. What remains is a spin-independent quadratic form and

H₁ = Σ βij σi kj = σ·(βk),

with β real because H is Hermitian. Inserting H₁ into the symmetry condition gives

(det g) σ·(gβk) = σ·(βgk) for all k.

Hence (det g) gβ = βg. Multiplying from the right by gᵀ = g⁻¹,

β = (det g) g β gᵀ for every g in the point group. (A)

This says that β is an invariant second-rank pseudotensor. I call a class gyrotropic if (A) has a nonzero solution.

3. Counting the constants

Let P be the average over the group of the maps β → (det g) g β gᵀ. It projects onto the solutions of (A), so its trace is the number n of independent constants. The map β → g β gᵀ has trace (tr g)², therefore

n = (1/|G|) Σ (det g)(tr g)²,

where |G| is the number of operations. A rotation by θ has tr g = 1 + 2 cos θ. An improper operation is −1 times a rotation, which leaves (tr g)² unchanged, while det g = −1 reverses the sign of the contribution. Using mirror σ = −C2, and S3, S4, S6 equal to −1 times rotations by angles of magnitude π/3, π/2, 2π/3, the contributions are:

E: 9;  C2: 1;  C3: 0;  C4: 1;  C6: 4
inversion: −9;  σ: −1;  S6: 0;  S4: −1;  S3: −4

In the eleven centrosymmetric classes, inversion in (A) gives β = −β, so n = 0. The other twenty-one classes give:

C1: E; n = 9
C2: E, C2; n = (9+1)/2 = 5
Cs: E, σ; n = (9−1)/2 = 4
D2: E, 3C2; n = (9+3)/4 = 3
C2v: E, C2, 2σ; n = (9+1−2)/4 = 2
C4: E, C2, 2C4; n = (9+1+2)/4 = 3
S4: E, C2, 2S4; n = (9+1−2)/4 = 2
D4: E, 5C2, 2C4; n = (9+5+2)/8 = 2
C4v: E, C2, 2C4, 4σ; n = (9+1+2−4)/8 = 1
D2d: E, 3C2, 2S4, 2σ; n = (9+3−2−2)/8 = 1
C3: E, 2C3; n = 9/3 = 3
D3: E, 2C3, 3C2; n = (9+3)/6 = 2
C3v: E, 2C3, 3σ; n = (9−3)/6 = 1
C6: E, C2, 2C3, 2C6; n = (9+1+8)/6 = 3
C3h: E, 2C3, σ, 2S3; n = (9−1−8)/6 = 0
D6: E, 7C2, 2C3, 2C6; n = (9+7+8)/12 = 2
C6v: E, C2, 2C3, 2C6, 6σ; n = (9+1+8−6)/12 = 1
D3h: E, 3C2, 2C3, 4σ, 2S3; n = (9+3−4−8)/12 = 0
T: E, 3C2, 8C3; n = (9+3)/12 = 1
O: E, 9C2, 8C3, 6C4; n = (9+9+6)/24 = 1
Td: E, 3C2, 8C3, 6σ, 6S4; n = (9+3−6−6)/24 = 0

Eighteen classes are thus gyrotropic: all the acentric ones except Td, C3h and D3h.

4. The form of the invariants

C3v, C4v, C6v. Take z along the main axis, with rotation angle θ = 2π/3, π/2 or π/3. For this rotation, (A) says that β commutes with g. The pairs (βxz, βyz) and (βzx, βzy) must equal their own rotated copies, so they vanish. Since sin θ ≠ 0, the in-plane block commutes with a quarter turn, which gives βxx = βyy and βxy = −βyx. Now use the mirror y → −y. Its determinant is −1, so (A) keeps the elements with exactly one index y. This removes βxx, βyy and βzz, leaving

H₁ = α(σx ky − σy kx).

D3. The threefold rotation acts as above. A C2 axis along x, with g = diag(1, −1, −1), removes βxy and βyx but keeps the diagonal:

H₁ = β₁(σx kx + σy ky) + β₃ σz kz.

D2d. The operation S4 takes (x, y, z) to (−y, x, −z). With det g = −1, (A) gives βxx = −βyy, βxy = βyx and βzz = 0. Its square, C2 about z, removes the elements with exactly one index z. A C2 axis along x removes βxy, so

H₁ = β(σx kx − σy ky).

5. Your well

Let x, y, z lie along [100], [010], [001]. I replace the random alloy by its average zinc-blende crystal and let the profile along z be asymmetric. The operations of Td permute the coordinates and change an even number of signs. The well keeps those that leave the direction +z fixed:

(x, y) → (x, y), (−x, −y), (y, x), (−y, −x).

These are the identity, C2 about z and two diagonal mirrors: class C2v. The C2 removes elements with exactly one index z. The mirror x ↔ y, with determinant −1, gives βyy = −βxx, βyx = −βxy and βzz = 0. The second mirror is the product of these two operations and adds nothing. Writing βxy = α and βxx = β,

H₁ = α(σx ky − σy kx) + β(σx kx − σy ky).

These are the two constants counted above: a Rashba term α and a Dresselhaus term β. If the well regained the D2d operations, α would vanish.

6. The bottom of the subband

C2v also admits a quadratic term kx ky. I set its coefficient to zero in the model and use one in-plane mass m, so H = ħ²k²/(2m) + H₁. Write H₁ = h·σ, with

hx = αky + βkx,  hy = −(αkx + βky).

Since (h·σ)² = h², the eigenvalues of H₁ are ±|h|. With kx = k cos φ and ky = k sin φ,

h² = (α² + β²)k² + 4αβ kx ky = k²Λ²,
Λ(φ) = √(α² + β² + 2αβ sin 2φ).

The two branches are E± = ħ²k²/(2m) ± kΛ. Completing the square in the lower one gives

E₋ = (ħ²/2m)(k − mΛ/ħ²)² − mΛ²/(2ħ²). (B)

For β = 0, Λ = |α| in every direction. The minima then form a ring of radius and depth

k₀ = m|α|/ħ²,  D = mα²/(2ħ²),

with the depth measured from the crossing at k = 0.

When both constants are nonzero, (B) is lowest where Λ is largest. For αβ > 0 this happens at φ = π/4 and 5π/4, where Λ = |α| + |β|. The ring is replaced by two minima of depth

Dmin = m(|α| + |β|)²/(2ħ²).

At φ = 3π/4 and 7π/4, Λ = ||α| − |β||. If |α| ≠ |β|, the points k = mΛ/ħ² there are minima along k but maxima along the valley k = mΛ(φ)/ħ². They are saddles, of depth

Dsad = m(|α| − |β|)²/(2ħ²).

The barrier between the minima is the difference, Dmin − Dsad = 2m|αβ|/ħ². For αβ < 0 the two pairs of directions change places.

7. Numbers for a model well

For a model InGaAs well I assume m = 0.05 free-electron masses, α = 10 meV nm and β = 3 meV nm.

With β switched off, the ring has radius k₀ = 0.00656 nm⁻¹ and depth D = 0.0328 meV. With β restored, the two minima lie along ±[110] at k = 0.00853 nm⁻¹, with depth 0.0554 meV. The saddles lie along ±[1−10] at k = 0.00459 nm⁻¹, with depth 0.0161 meV. The barrier is therefore 0.0394 meV. In this model it exceeds the depth of the pure Rashba ring, so the smaller constant β reshapes the band bottom by more than the whole depth of that ring.